## Appendix: Barrier parameters of a germanium p-channel MOSFET from its surface-potential minima

### Problem

A model Ge p-channel MOSFET at 300 K has an equivalent oxide thickness (EOT) of 1.5 nm and a uniform donor concentration $N_D$ of 5 × 10¹⁷ cm⁻³ in its body. Body and source are connected. The gate voltage is the same throughout and leaves the surface depleted, with mobile holes neglected. The readings below are made up for this exercise, in the form in which a two-dimensional Poisson calculation would list them.

| Reading | Channel length (nm) | $V_{SD}$ (V) | Value |
|---|---|---|---|
| minimum $m_0$ | 600 | 0 | 251.3 mV |
| minimum $m_1$ | 60 | 0 | 305.1 mV |
| minimum $m_2$ | 60 | 0.5 | 336.4 mV |
| position $y_0$ of minimum $m_2$ | 60 | 0.5 | 24.5 nm |

The three potentials have independent standard errors $u_m$ of 0.2 mV. The position is that of the nearest node of a mesh with a spacing of 0.5 nm. Lengths, voltages and doping are settings without error. Find the built-in potential $V_{bi}$ of the source junction, the decay length $l$ and the curvature factor $\eta$ defined below, with their standard errors.

### Model and conventions

Let $\phi$ be the electrostatic potential and $\psi=\phi_{\rm body}-\phi$, so that depletion of the n-type body makes $\psi$ positive. The hole energy is $-q\psi$ plus a constant, and a minimum of $\psi$ along the surface is the top of the hole barrier. The coordinate $x$ points into the body from the surface, and $y$ runs from source ($y=0$) to drain ($y=L$). The surface values at these ends are $V_{bi}$ and $V_{bi}+V_{SD}$.

In the depleted body $\nabla^2\psi=qN_D/\varepsilon_s$. Integrate this over a depth $X$, taken as constant along the channel, with $\partial\psi/\partial x=0$ at $x=X$. Let $\psi(y)$ now denote the surface value, and define a constant $\eta$ by

$$\frac1X\int_0^X\frac{\partial^2\psi}{\partial y^2}\,dx=\frac{1}{\eta}\,\psi''(y).$$

With a one-dimensional field in the oxide, of thickness $t$ and permittivity $\varepsilon_{ox}$, continuity of the normal displacement gives

$$\frac{\varepsilon_sX}{\eta}\psi''=\frac{\varepsilon_{ox}}{t}(\psi-u_G)+qN_DX,\qquad u_G=V_{FB}-V_G .$$

Here $V_G$ is the gate-to-body voltage and $V_{FB}$ its flat-band value. Hence

$$\psi''=\frac{\psi-\psi_L}{l^2},\qquad l^2=\frac{\varepsilon_s tX}{\varepsilon_{ox}\eta},\qquad \psi_L=u_G-\frac{qN_DXt}{\varepsilon_{ox}} .$$

With $a=V_{bi}-\psi_L>0$ and $b=a+V_{SD}$, the solution that meets both end values is

$$\psi=\psi_L+\frac{b\sinh(y/l)+a\sinh[(L-y)/l]}{\sinh(L/l)} .$$

### The minimum

Write $\psi-\psi_L=Ae^{y/l}+Be^{-y/l}$. The coefficients are

$$A=\frac{b-ae^{-L/l}}{2\sinh(L/l)},\qquad B=\frac{ae^{L/l}-b}{2\sinh(L/l)} .$$

For $V_{SD}\ge0$ the slope is positive at the drain, and it is negative at the source if $\cosh(L/l)>b/a$. The minimum then lies inside the channel. Its height above $\psi_L$ is $d=2\sqrt{AB}$, and its position is $y_0=(l/2)\ln(B/A)$. With $C=\cosh(L/2l)$,

$$d^2=\frac{ab}{C^2}-\frac{V_{SD}^2}{4C^2(C^2-1)} .$$

For $L/l\to\infty$ at fixed $a$ and $b$, the leading forms are

$$\psi_{\min}\simeq\psi_L+2\sqrt{ab}\,e^{-L/2l},\qquad y_0\simeq\frac L2-\frac l2\ln\frac ba .$$

### Inversion

Take $\psi_L=m_0$, to be checked below, and set $d_1=m_1-m_0$ and $d_2=m_2-m_0$. These are 53.8 mV and 85.1 mV. From here on $V$ denotes the nonzero drain bias and $L$ the shorter channel length.

**Leading forms.** They give $d_2^2/d_1^2=1+V/a$, so that

$$a\simeq\frac{V\,d_1^2}{d_2^2-d_1^2},\qquad l\simeq\frac{L}{2\ln(2a/d_1)} .$$

The values are $a\simeq$ 332.9 mV and $l\simeq$ 11.93 nm.

**Full forms.** At zero drain bias $d_1=a/C$. Inserting $a=Cd_1$ in the expression for $d_2^2$ leaves one equation for $C$:

$$d_2^2=d_1^2+\frac{Vd_1}{C}-\frac{V^2}{4C^2(C^2-1)} .$$

The derivative of the right side with respect to $C$ vanishes where

$$1=\frac{V}{d_1}\,\frac{2C^2-1}{2C(C^2-1)^2} .$$

The right side of this condition falls steadily from infinity to zero for $C>1$. There is therefore one stationary point, and at most two roots for $C$. They are 1.70 and 6.12. The smaller violates $\cosh(L/l)>b/a$ and is rejected. The larger satisfies it and gives

- $a=Cd_1=$ 329.4 mV,
- $V_{bi}=m_0+a=$ 580.7 mV,
- $l=L/(2\Lambda)=$ 12.01 nm, where $\Lambda=\operatorname{arcosh}C$.

In the long channel these values put the minimum 9.3 × 10⁻¹² V above $\psi_L$. This is less than $u_m$, which supports $\psi_L=m_0$.

**Curvature factor.** For the long channel, the one-dimensional depletion profile $\psi=qN_D(X-x)^2/(2\varepsilon_s)$ gives

$$X=\sqrt{\frac{2\varepsilon_s m_0}{qN_D}} .$$

The model keeps this depth in the short channel. The relative permittivity of Ge is 16.2 (Ioffe Institute, 300 K). The EOT refers to an oxide with an assumed relative permittivity of 3.9. Then $X=$ 30.0 nm, and $\eta=\varepsilon_stX/(\varepsilon_{ox}l^2)=$ 1.296.

### How the errors carry through

To first order, the equation for $C$ gives

$$\delta C=\frac{(2d_1+V/C)\,\delta d_1-2d_2\,\delta d_2}{G},$$

$$G=\frac{Vd_1}{C^2}-\frac{V^2(2C^2-1)}{2C^3(C^2-1)^2} .$$

The errors of the inferred quantities follow from

$$\delta a=C\,\delta d_1+d_1\,\delta C,\qquad \delta V_{bi}=\delta m_0+\delta a,$$

$$\frac{\delta l}{l}=-\frac{\delta C}{\Lambda\sqrt{C^2-1}},\qquad \frac{\delta\eta}{\eta}=\frac{\delta m_0}{2m_0}-2\,\frac{\delta l}{l} .$$

Since $\delta d_i=\delta m_i-\delta m_0$, the reading $m_0$ enters both differences. Its contributions must be added with their signs before squaring. The coefficients are:

| Change per change of | $m_0$ | $m_1$ | $m_2$ |
|---|---|---|---|
| $a$ (mV per mV) | −7.62 | 20.9 | −13.3 |
| $V_{bi}$ (mV per mV) | −6.62 | 20.9 | −13.3 |
| $l$ (nm per mV) | 0.0221 | −0.219 | 0.197 |
| $\ln\eta$ (per V) | −1.69 | 36.5 | −32.8 |

For independent readings, each standard error is $u_m$ times the root of the sum of squares along a row. A common shift of all three potentials leaves $a$ and $l$ unchanged, moves $V_{bi}$ by the same amount, and changes $\eta$ through $X$ alone.

### Answer and checks

| Parameter | Value | Standard error |
|---|---|---|
| $V_{bi}$ (mV) | 580.7 | 5.1 |
| $l$ (nm) | 12.01 | 0.06 |
| $\eta$ | 1.296 | 0.013 |

The standard error of $V_{bi}$ is 26 times that of a single reading. Replacing the full forms by the leading ones shifts $a$ by less than its standard error of 5.2 mV, but shifts $l$ by more than its own.

The position reading was not used in the inversion. The inferred parameters predict $y_0=$ 24.37 nm, which agrees with the reading to within half a mesh spacing.

A further check uses the Ge band gap of 0.66 eV (300 K; Wing 2021). If the Fermi levels of source and body both lie inside a gap of this width, $qV_{bi}$ must be smaller than the gap. The inferred value satisfies this condition.